# The Aliased Spectrum of a Sampled, Exponentially Correlated Line Edge: a numerical check

```python
"""
Result under test: an edge with autocovariance s^2 exp(-|y|/L), read at points
spaced d apart, has the two-sided spectrum
    P_d(f) = s^2 d sinh(d/L) / (cosh(d/L) - cos(2 pi f d)),
with the Nyquist value s^2 d tanh(d/(2L)).
s: 1-sigma roughness (nm), L: correlation length (nm), d: spacing (nm),
f: frequency in cycles per nm. Spectra are in nm^3, and the integral of P_d over
|f| <= 1/(2d) is the variance of the readings.
"""
import numpy as np
from scipy.integrate import quad
from scipy.signal import lfilter


def sampled_formula(f, s, L, d):
    return s**2 * d * np.sinh(d / L) / (np.cosh(d / L) - np.cos(2 * np.pi * f * d))


def continuous_formula(f, s, L):
    return 2 * s**2 * L / (1 + (2 * np.pi * f * L)**2)


def covariance_sum(f, s, L, d, power=1.0):
    """Spectrum of the readings from its definition, a sum over lags."""
    m = np.arange(1, int(np.ceil(40 * L / d)) + 2)
    cov = s**2 * np.exp(-(m * d / L)**power)
    return d * (s**2 + 2 * np.sum(cov * np.cos(2 * np.pi * f * m * d)))


def folded_sum(f, s, L, d, gain=None, kmax=200000):
    """Sum of the continuous spectrum over all shifts k/d, with optional gain."""
    shifted = f + np.arange(-kmax, kmax + 1) / d
    terms = continuous_formula(shifted, s, L)
    if gain is not None:
        terms = terms * gain(shifted)
    return np.sum(terms)


def averaged_covariance_sum(f, s, L, d, kernel, reach):
    """Spectrum of locally averaged readings, covariances by quadrature in space.
    kernel: autocorrelation of the averaging window, zero or negligible beyond reach."""
    total = 0.0
    for m in range(0, 71):
        kinks = sorted({p for p in (0.0, -m * d) if abs(p) < reach})
        cov = quad(lambda t: kernel(t) * s**2 * np.exp(-abs(m * d + t) / L),
                   -reach, reach, points=kinks, limit=200)[0]
        total += (1 if m == 0 else 2) * cov * np.cos(2 * np.pi * f * m * d)
    return d * total


def finite_record_formula(f, s, L, d, n):
    z = np.exp(-d / L - 2j * np.pi * f * d)
    return (sampled_formula(f, s, L, d)
            - 2 * s**2 * d / n * np.real(z * (1 - z**n) / (1 - z)**2))


# Worked example: round numbers, rough regime of EUV resist lines
s, L, d, n_points = 1.0, 20.0, 8.0, 256
noise, spot, smooth_power = 0.5, 1.5, 1.4
f_nyq = 1 / (2 * d)
f_knee = 1 / (2 * np.pi * L)

# Continuous spectrum against quadrature of the cosine transform
for f in (f_knee, 0.03, f_nyq):
    transform = 2 * quad(lambda y: s**2 * np.exp(-y / L), 0, np.inf,
                         weight='cos', wvar=2 * np.pi * f)[0]
    assert abs(transform / continuous_formula(f, s, L) - 1) < 1e-6

# Closed form against lag sum and folded sum; the folded sum is cut off at
# kmax shifts, which leaves a relative error of a few 1e-6
for spacing in (1.0, 8.0, 30.0, 100.0):
    for fraction in (0.0, 0.2, 0.7, 1.0):
        f = fraction / (2 * spacing)
        closed = sampled_formula(f, s, L, spacing)
        assert abs(covariance_sum(f, s, L, spacing) / closed - 1) < 1e-10
        assert abs(folded_sum(f, s, L, spacing) / closed - 1) < 1e-5
        assert covariance_sum(f, s, L, spacing) > continuous_formula(f, s, L)

# End values, steady fall, and vanishing slope at Nyquist
p_zero = covariance_sum(0.0, s, L, d)
p_nyq = covariance_sum(f_nyq, s, L, d)
assert abs(p_zero - s**2 * d / np.tanh(d / (2 * L))) < 1e-10
assert abs(p_nyq - s**2 * d * np.tanh(d / (2 * L))) < 1e-10
assert abs(p_nyq / p_zero - np.tanh(d / (2 * L))**2) < 1e-10
curve = np.array([covariance_sum(f, s, L, d) for f in np.linspace(0, f_nyq, 200)])
assert np.all(np.diff(curve) < 0)
step = f_nyq / 50
rise = [covariance_sum(f_nyq - h, s, L, d) - p_nyq for h in (step, step / 2)]
rise_cont = [continuous_formula(f_nyq - h, s, L) - continuous_formula(f_nyq, s, L)
             for h in (step, step / 2)]
assert abs(rise[0] / rise[1] - 4) < 0.05            # quadratic: zero slope
assert abs(rise_cont[0] / rise_cont[1] - 2) < 0.1   # linear: finite slope

# Excess at Nyquist: rises with d/L from the limit pi^2/4
u_values = np.geomspace(0.05, 20, 40)
excess = np.array([covariance_sum(1 / (2 * u * L), s, L, u * L)
                   / continuous_formula(1 / (2 * u * L), s, L) for u in u_values])
assert np.all(np.diff(excess) > 0) and excess[0] > np.pi**2 / 4
assert abs(excess[0] - np.pi**2 / 4) < 1e-3
assert np.allclose(excess, np.tanh(u_values / 2) * (u_values**2 + np.pi**2)
                   / (2 * u_values), rtol=1e-9)
# Quadratic fall of the Nyquist value with spacing at fixed L
small = [covariance_sum(1 / (2 * h), s, L, h) for h in (0.4, 0.2)]
assert abs(small[0] / small[1] - 4) < 0.01

# Variance in the band, with and without folding
band_sampled = 2 * quad(lambda f: covariance_sum(f, s, L, d), 0, f_nyq, limit=200)[0]
band_cont = 2 * quad(lambda f: continuous_formula(f, s, L), 0, f_nyq, limit=200)[0]
assert abs(band_sampled - s**2) < 1e-7
assert abs(band_cont - 2 * s**2 / np.pi * np.arctan(np.pi * L / d)) < 1e-7
folded_variance = band_sampled - band_cont
band_after = 2 * quad(lambda f: covariance_sum(f, s, L, d) - p_nyq,
                      0, f_nyq, limit=200)[0]
false_noise_variance = band_sampled - band_after
assert abs(false_noise_variance - s**2 * np.tanh(d / (2 * L))) < 1e-7

# Finite record: covariance-matrix quadratic form, with and without mean removal
index = np.arange(n_points)
cov_matrix = s**2 * np.exp(-np.abs(index[:, None] - index[None, :]) * d / L)
remove_mean = np.eye(n_points) - 1 / n_points
cov_centred = remove_mean @ cov_matrix @ remove_mean


def mean_periodogram(f, cov):
    wave = np.exp(2j * np.pi * f * index * d)
    return d / n_points * np.real(np.conj(wave) @ cov @ wave)


for f in (1 / (n_points * d), 5 / (n_points * d), 0.0131, f_nyq):
    assert abs(mean_periodogram(f, cov_matrix)
               / finite_record_formula(f, s, L, d, n_points) - 1) < 1e-9
for k in (1, 5, n_points // 2):
    f = k / (n_points * d)
    assert abs(mean_periodogram(f, cov_centred)
               / mean_periodogram(f, cov_matrix) - 1) < 1e-9
p_finite_nyq = mean_periodogram(f_nyq, cov_centred)
f_low = 1 / (n_points * d)
p_finite_low = mean_periodogram(f_low, cov_centred)

# Random edges on a finer grid, thinned to spacing d, then Fourier transformed
rng = np.random.default_rng(12345)
n_edges, refine = 4000, 8
memory = np.exp(-d / refine / L)
drive = rng.standard_normal((n_edges, n_points * refine))
drive *= s * np.sqrt(1 - memory**2)
drive[:, 0] = s * rng.standard_normal(n_edges)
edges = lfilter([1.0], [1.0, -memory], drive, axis=1)[:, ::refine]
noisy = edges + noise * rng.standard_normal(edges.shape)
freqs = np.arange(n_points // 2 + 1) / (n_points * d)
simulated = d / n_points * np.mean(np.abs(np.fft.rfft(edges, axis=1))**2, axis=0)
simulated_noisy = d / n_points * np.mean(np.abs(np.fft.rfft(noisy, axis=1))**2, axis=0)
expected = finite_record_formula(freqs, s, L, d, n_points)
top = slice(-17, -1)    # the 16 frequencies just below Nyquist
# statistical error: about 0.15 percent over all bins, 0.4 percent over the top 16
assert abs(np.mean(simulated[1:] / expected[1:]) - 1) < 0.01
assert abs(np.mean(simulated[top]) / np.mean(expected[top]) - 1) < 0.02
assert abs(np.mean(simulated_noisy[top])
           / (np.mean(expected[top]) + noise**2 * d) - 1) < 0.02

# Neglected effects at Nyquist: averaging by the instrument, smoother edge
p_box = folded_sum(f_nyq, s, L, d, lambda f: np.sinc(f * d)**2, 2000)
p_box_space = averaged_covariance_sum(f_nyq, s, L, d,
                                      lambda t: (1 - abs(t) / d) / d, d)
p_spot = folded_sum(f_nyq, s, L, d,
                    lambda f: np.exp(-(2 * np.pi * f * spot)**2), 2000)
p_spot_space = averaged_covariance_sum(
    f_nyq, s, L, d,
    lambda t: np.exp(-t**2 / (4 * spot**2)) / np.sqrt(4 * np.pi * spot**2),
    8 * np.sqrt(2) * spot)
assert abs(p_box / p_box_space - 1) < 1e-5
assert abs(p_spot / p_spot_space - 1) < 1e-5
p_smooth = covariance_sum(f_nyq, s, L, d, smooth_power)
p_noise = noise**2 * d

print(f"roughness s = {s:.1f} nm; correlation length L = {L:.1f} nm")
print(f"spacing d = {d:.1f} nm; d/L = {d/L:.3f}; a = exp(-d/L) = {np.exp(-d/L):.5f}")
print(f"sinh(d/L) = {np.sinh(d/L):.5f}; cosh(d/L) = {np.cosh(d/L):.5f}")
print(f"tanh(d/2L) = {np.tanh(d/(2*L)):.5f}")
print(f"readings N = {n_points}; record length = {n_points*d:.0f} nm")
print(f"Nyquist frequency = {f_nyq:.5f} 1/nm")
print(f"knee frequency 1/(2 pi L) = {f_knee:.5f} 1/nm")
print("f (1/nm) | continuous P (nm^3) | sampled P_d (nm^3) | ratio")
for f in (0.0, f_knee, 0.02, 0.04, f_nyq):
    pc, pd = continuous_formula(f, s, L), covariance_sum(f, s, L, d)
    print(f"{f:.5f} | {pc:.4f} | {pd:.4f} | {pd/pc:.4f}")
print(f"limit of Nyquist ratio for small d/L, pi^2/4 = {np.pi**2/4:.4f}")
print(f"P_d(Nyquist)/P_d(0) = {p_nyq/p_zero:.5f}")
print(f"band variance, sampled = {band_sampled:.5f} nm^2")
print(f"band variance, continuous = {band_cont:.5f} nm^2")
print(f"variance folded in = {folded_variance:.5f} nm^2")
print(f"false noise variance = {false_noise_variance:.5f} nm^2")
print(f"false noise, 1 sigma = {np.sqrt(false_noise_variance):.4f} nm")
print(f"roughness left after false subtraction = {np.sqrt(band_after):.4f} nm")
print("d (nm) | Nyquist P (nm^3) | Nyquist P_d (nm^3) | ratio | tanh(d/2L)")
for h in (1.0, 2.0, 4.0, 8.0, 16.0, 40.0):
    pc = continuous_formula(1 / (2 * h), s, L)
    pd = covariance_sum(1 / (2 * h), s, L, h)
    print(f"{h:.0f} | {pc:.5f} | {pd:.5f} | {pd/pc:.4f} | {np.tanh(h/(2*L)):.4f}")
print(f"simulation: {n_edges} edges, fine grid step {d/refine:.1f} nm")
print(f"mean over 16 frequencies, {freqs[top][0]:.5f} to {freqs[top][-1]:.5f} 1/nm:")
print(f"  simulated = {np.mean(simulated[top]):.4f} nm^3")
print(f"  finite-record formula = {np.mean(expected[top]):.4f} nm^3")
print(f"  continuous spectrum = {np.mean(continuous_formula(freqs[top], s, L)):.4f} nm^3")
print(f"  simulated with noise = {np.mean(simulated_noisy[top]):.4f} nm^3")
print("neglected effects, value at Nyquist and ratio to P_d:")
print(f"  averaging over full spacing d: {p_box:.4f} nm^3, {p_box/p_nyq:.4f}")
print(f"  Gaussian spot, std {spot:.1f} nm: {p_spot:.4f} nm^3, {p_spot/p_nyq:.4f}")
print(f"  smoother edge, power {smooth_power:.1f}: {p_smooth:.4f} nm^3, {p_smooth/p_nyq:.4f}")
print(f"  finite record: {p_finite_nyq:.4f} nm^3, {p_finite_nyq/p_nyq:.4f}")
print(f"  noise {noise:.1f} nm adds {p_noise:.4f} nm^3, total ratio {(p_nyq+p_noise)/p_nyq:.4f}")
print(f"lowest frequency {f_low:.6f} 1/nm: finite record {p_finite_low:.4f} nm^3,")
print(f"  infinite record {covariance_sum(f_low, s, L, d):.4f} nm^3")
print("done: every assertion held")
```

Printed output:

```
roughness s = 1.0 nm; correlation length L = 20.0 nm
spacing d = 8.0 nm; d/L = 0.400; a = exp(-d/L) = 0.67032
sinh(d/L) = 0.41075; cosh(d/L) = 1.08107
tanh(d/2L) = 0.19738
readings N = 256; record length = 2048 nm
Nyquist frequency = 0.06250 1/nm
knee frequency 1/(2 pi L) = 0.00796 1/nm
f (1/nm) | continuous P (nm^3) | sampled P_d (nm^3) | ratio
0.00000 | 40.0000 | 40.5319 | 1.0133
0.00796 | 20.0000 | 20.5362 | 1.0268
0.02000 | 5.4671 | 6.0267 | 1.1024
0.04000 | 1.5229 | 2.1807 | 1.4320
0.06250 | 0.6381 | 1.5790 | 2.4745
limit of Nyquist ratio for small d/L, pi^2/4 = 2.4674
P_d(Nyquist)/P_d(0) = 0.03896
band variance, sampled = 1.00000 nm^2
band variance, continuous = 0.91938 nm^2
variance folded in = 0.08062 nm^2
false noise variance = 0.19738 nm^2
false noise, 1 sigma = 0.4443 nm
roughness left after false subtraction = 0.8959 nm
d (nm) | Nyquist P (nm^3) | Nyquist P_d (nm^3) | ratio | tanh(d/2L)
1 | 0.01013 | 0.02499 | 2.4675 | 0.0250
2 | 0.04049 | 0.09992 | 2.4678 | 0.0500
4 | 0.16146 | 0.39867 | 2.4692 | 0.0997
8 | 0.63811 | 1.57900 | 2.4745 | 0.1974
16 | 2.43587 | 6.07918 | 2.4957 | 0.3799
40 | 11.53602 | 30.46377 | 2.6408 | 0.7616
simulation: 4000 edges, fine grid step 1.0 nm
mean over 16 frequencies, 0.05469 to 0.06201 1/nm:
  simulated = 1.6134 nm^3
  finite-record formula = 1.6159 nm^3
  continuous spectrum = 0.7335 nm^3
  simulated with noise = 3.6210 nm^3
neglected effects, value at Nyquist and ratio to P_d:
  averaging over full spacing d: 0.5249 nm^3, 0.3324
  Gaussian spot, std 1.5 nm: 0.9084 nm^3, 0.5753
  smoother edge, power 1.4: 0.7149 nm^3, 0.4527
  finite record: 1.5940 nm^3, 1.0095
  noise 0.5 nm adds 2.0000 nm^3, total ratio 2.2666
lowest frequency 0.000488 1/nm: finite record 40.0008 nm^3,
  infinite record 40.3819 nm^3
done: every assertion held
```
